# Substrate roughness transfer and intrinsic roughness in a linearly smoothing film: test program

```python
"""Roughness spectrum of a linearly smoothing film.

Result under test:
    P(k,h) = P_sub(k) exp(-x) + Omega h (1-exp(-x))/x,  x = 2 nu k^n h
k: angular wavenumber, h: mean film thickness, nu: relaxation coefficient,
n: relaxation exponent, Omega: volume of one growth unit.
P(k) = <|z_k|^2>/area, and rms^2 = integral P d^2k/(2 pi)^2.
The power spectra of a two-dimensional surface have the unit length^4.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, simpson, solve_ivp
from scipy.linalg import expm, solve_continuous_lyapunov
from scipy.optimize import brentq
from scipy.special import gamma, j0


def exponent(k, h, nu, n):
    return 2 * nu * k**n * h


def intrinsic(k, h, nu, n, omega):
    x = exponent(k, h, nu, n)
    return omega * h * (-np.expm1(-x)) / x


def film_spectrum(k, h, nu, n, omega, substrate_power):
    return (substrate_power * np.exp(-exponent(k, h, nu, n))
            + intrinsic(k, h, nu, n, omega))


# --- Particle deposition on a real-space lattice (cell side = 1) ---
rng = np.random.default_rng(2024)
side, runs, steps = 16, 1500, 50
thickness, unit_volume, substrate_variance = 40.0, 0.5, 20.0
row = np.zeros(side)
row[0], row[1], row[-1], row[2], row[-2] = 5/2, -4/3, -4/3, 1/12, 1/12
ring = np.array([np.roll(row, i) for i in range(side)])
minus_laplacian = np.kron(ring, np.eye(side)) + np.kron(np.eye(side), ring)
k_first = 2 * np.pi / side
mode_sets = {1.0: [(1, 0), (0, 1)],
             np.sqrt(2.0): [(1, 1), (1, -1)],
             2.0: [(2, 0), (0, 2)]}
simulation_report = {}
for n_sim in (2, 4):
    nu_sim = 0.8 / (2 * k_first**n_sim * thickness)
    operator = np.linalg.matrix_power(minus_laplacian, n_sim // 2)
    half_step = expm(-nu_sim * operator * thickness / steps / 2)
    start = rng.normal(0, np.sqrt(substrate_variance), (side**2, runs))
    surface = start.copy()
    mean_arrivals = thickness / steps / unit_volume
    for _ in range(steps):
        surface = half_step @ surface
        surface += unit_volume * rng.poisson(mean_arrivals, surface.shape)
        surface = half_step @ surface
    z_end = np.fft.fft2(surface.reshape(side, side, runs), axes=(0, 1))
    z_start = np.fft.fft2(start.reshape(side, side, runs), axes=(0, 1))
    worst = 0.0
    for multiple, modes in mode_sets.items():
        k_sim = multiple * k_first
        power = np.concatenate([abs(z_end[m])**2 for m in modes]) / side**2
        cross = np.concatenate([(z_end[m] * z_start[m].conj()).real
                                for m in modes]) / side**2
        predicted = film_spectrum(k_sim, thickness, nu_sim, n_sim,
                                  unit_volume, substrate_variance)
        predicted_cross = substrate_variance * np.exp(
            -exponent(k_sim, thickness, nu_sim, n_sim) / 2)
        # five standard errors, plus 1 % for the lattice and thickness steps
        for sample, theory in ((power, predicted), (cross, predicted_cross)):
            error = sample.std() / np.sqrt(sample.size)
            assert abs(sample.mean() - theory) < 5 * error + 0.01 * theory
        worst = max(worst, abs(power.mean() / predicted - 1))
    simulation_report[n_sim] = worst

# --- Intrinsic variance over all wavenumbers, closed form for n > 2 ---
def intrinsic_variance(h, nu, n, omega):
    return (omega * (2 * nu * h)**(1 - 2 / n) * abs(gamma(2 / n - 1))
            / (4 * np.pi * n * nu))


for n_test in (3, 4, 5):
    def integrand(k):
        return k * intrinsic(k, 3.0, 0.7, n_test, 0.4) / (2 * np.pi)
    direct = quad(integrand, 0, 1)[0] + quad(integrand, 1, np.inf)[0]
    assert np.isclose(direct, intrinsic_variance(3.0, 0.7, n_test, 0.4),
                      rtol=1e-5)

# --- Example: amorphous TiO2 coating on polished glass, lengths in nm ---
molar_mass, density = 79.87, 3.8          # g/mol, g/cm^3 (rough density)
omega = molar_mass / (density * constants.N_A) * 1e21
n, nu, h = 4, 100.0, 100.0
rms_sub, xi = 0.5, 50.0
temperature, surface_energy = 400.0, 1.0  # K, J/m^2 (rough)
flux_angle = 30.0                         # largest angle from normal, degrees


def substrate(k):
    return 2 * np.pi * rms_sub**2 * xi**2 / (1 + (k * xi)**2)**1.5


for k_test in (0.01, 0.05):
    hankel = quad(lambda r: 2 * np.pi * r * j0(k_test * r) * rms_sub**2
                  * np.exp(-r / xi), 0, 40 * xi, limit=500)[0]
    assert np.isclose(hankel, substrate(k_test), rtol=1e-6)

k_max = np.pi / omega**(1 / 3)
k_grid = np.geomspace(1e-5, k_max, 4001)


def band_integral(spectrum, extra_power=0):
    return simpson(k_grid**(2 + extra_power) * spectrum / (2 * np.pi),
                   x=np.log(k_grid))


def transferred(k, thickness_now=h, nu_now=nu):
    return substrate(k) * np.exp(-exponent(k, thickness_now, nu_now, n))


variance_transferred = band_integral(transferred(k_grid))
variance_intrinsic = band_integral(intrinsic(k_grid, h, nu, n, omega))
assert np.isclose(variance_intrinsic, intrinsic_variance(h, nu, n, omega),
                  rtol=1e-3)
assert np.isclose(intrinsic_variance(h, nu, 4, omega),
                  omega * np.sqrt(2 * nu * h) / (8 * np.sqrt(np.pi) * nu))
rms_film = np.sqrt(variance_transferred + variance_intrinsic)


def stationary(k):
    return omega / (2 * nu * k**n)


def smoothing_balance(k):
    return np.log(substrate(k) / stationary(k))


def source_balance(k):
    return transferred(k) - intrinsic(k, h, nu, n, omega)


k_smoother = brentq(smoothing_balance, 1e-3, 1.0)
k_intrinsic = brentq(source_balance, 0.01, 0.5)
for balance in (smoothing_balance, source_balance):
    assert np.count_nonzero(np.diff(np.sign(balance(k_grid)))) == 1

# The crossover with the substrate must not move with film thickness.
for factor, sign in ((0.9, 1), (1.1, -1)):
    k_near = factor * k_smoother
    evolution = solve_ivp(
        lambda t, p: -2 * nu * k_near**n * p + omega, (0, 1e4),
        [substrate(k_near)], t_eval=[10, 100, 1000, 1e4],
        rtol=1e-10, atol=1e-10)
    assert evolution.success
    assert np.all(sign * (evolution.y[0] - substrate(k_near)) > 0)

# --- Size of neglected effects ---
def squared_slope(thickness_now):
    if thickness_now == 0:
        return band_integral(substrate(k_grid), 2)
    total = film_spectrum(k_grid, thickness_now, nu, n, omega,
                          substrate(k_grid))
    return band_integral(total, 2)


slope_sub, slope_film = np.sqrt(squared_slope(0)), np.sqrt(squared_slope(h))
normal_growth_bound = 0.5 * quad(
    lambda s: squared_slope(h * s**4) * 4 * h * s**3, 0, 1, limit=200)[0]

# Standard deviation of half the squared gradient for Gaussian slopes.
nodes, weights = np.polynomial.hermite.hermgauss(8)
weight_2d = np.outer(weights, weights) / np.pi
half_square = 0.5 * slope_film**2 * (nodes[:, None]**2 + nodes[None, :]**2)
mean_half = np.sum(weight_2d * half_square)
std_half = np.sqrt(np.sum(weight_2d * (half_square - mean_half)**2))
assert np.isclose(std_half, slope_film**2 / 2)

# Conserved noise with surface diffusion must give the Boltzmann covariance.
size, mobility, heat_ratio = 20, 0.6, 0.3
stiffness = (2 * np.eye(size) - np.roll(np.eye(size), 1, axis=0)
             - np.roll(np.eye(size), -1, axis=0))
drift = mobility * stiffness @ stiffness + np.ones((size, size)) / size
noise = 2 * mobility * heat_ratio * stiffness
covariance = solve_continuous_lyapunov(drift, noise)
boltzmann = heat_ratio * np.linalg.pinv(stiffness, rcond=1e-10)
assert np.allclose(covariance, boltzmann, atol=1e-8)

thermal_area = constants.k * temperature / surface_energy * 1e18
thermal = thermal_area / k_grid**2 * (-np.expm1(-exponent(k_grid, h, nu, n)))
variance_thermal = band_integral(thermal)
thermal_to_shot = 2 * nu * k_intrinsic**2 * thermal_area / omega
slope_for_shadow = 1 / np.tan(np.radians(flux_angle))

# --- Numbers for the text ---
for n_sim, worst in simulation_report.items():
    print(f"particle simulation n={n_sim}: largest power error {100*worst:.1f} %")
print(f"simulation runs {runs}, lattice {side} x {side} cells")
print(f"TiO2 molar mass {molar_mass} g/mol, rough density {density} g/cm3")
print(f"growth unit volume Omega {omega:.4f} nm3")
print(f"exponent n {n}, nu {nu:.0f} nm3, thickness h {h:.0f} nm")
print(f"substrate rms {rms_sub} nm, correlation length {xi:.0f} nm")
print(f"short-wave cutoff k_max {k_max:.2f} 1/nm")
for k in (0.02, 0.05, 0.1, 0.2):
    x = exponent(k, h, nu, n)
    print(f"k {k} 1/nm: wavelength {2*np.pi/k:.1f} nm, x {x:.4g}")
    print(f"  power factor {np.exp(-x):.4g}, amplitude {np.exp(-x/2):.4g}")
    print(f"  substrate {substrate(k):.4g}, transferred {transferred(k):.4g} nm4")
    print(f"  intrinsic {intrinsic(k,h,nu,n,omega):.4g}, total "
          f"{film_spectrum(k,h,nu,n,omega,substrate(k)):.4g} nm4")
    print(f"  stationary intrinsic spectrum {stationary(k):.4g} nm4")
print(f"long-wave intrinsic limit Omega*h {omega*h:.3f} nm4")
print(f"without thermal noise, film smoother than substrate above k {k_smoother:.4f} 1/nm")
print(f"  corresponding wavelength {2*np.pi/k_smoother:.0f} nm")
print(f"intrinsic exceeds transferred above k {k_intrinsic:.4f} 1/nm")
print(f"  corresponding wavelength {2*np.pi/k_intrinsic:.1f} nm")
print(f"transferred rms {np.sqrt(variance_transferred):.4f} nm")
print(f"intrinsic rms {np.sqrt(variance_intrinsic):.4f} nm")
print(f"film rms {rms_film:.4f} nm = {10*rms_film:.3f} angstrom")
print(f"rms gradient: substrate {slope_sub:.3f}, film {slope_film:.4f}")
print(f"normal-growth correction, bound for Gaussian slopes without thermal noise {normal_growth_bound:.4f} nm rms")
print(f"flux limit {flux_angle:.0f} deg: shadowing slope {slope_for_shadow:.3f}")
print(f"  in substrate directional rms slopes "
      f"{slope_for_shadow/(slope_sub/np.sqrt(2)):.1f}")
print(f"thermal case: T {temperature:.0f} K, surface energy "
      f"{surface_energy:.1f} J/m2")
print(f"thermal-noise rms {np.sqrt(variance_thermal):.4f} nm")
print(f"film rms with thermal noise {np.sqrt(rms_film**2+variance_thermal):.4f} nm")
print(f"thermal/shot noise at intrinsic crossover {thermal_to_shot:.3f}")
print(f"particle-size parameter (k*a)^2 there "
      f"{(k_intrinsic*omega**(1/3))**2:.5f}")
print(f"formula units per cluster for equal intrinsic and transferred rms "
      f"{variance_transferred/variance_intrinsic:.1f}")
for scale in (0.5, 2.0):
    changed = band_integral(film_spectrum(k_grid, h, scale * nu, n, omega,
                                          substrate(k_grid)))
    print(f"film rms for nu {scale*nu:.0f} nm3: {np.sqrt(changed):.4f} nm")
print("OK")
```

Printed output:

```
particle simulation n=2: largest power error 3.0 %
particle simulation n=4: largest power error 2.3 %
simulation runs 1500, lattice 16 x 16 cells
TiO2 molar mass 79.87 g/mol, rough density 3.8 g/cm3
growth unit volume Omega 0.0349 nm3
exponent n 4, nu 100 nm3, thickness h 100 nm
substrate rms 0.5 nm, correlation length 50 nm
short-wave cutoff k_max 9.61 1/nm
k 0.02 1/nm: wavelength 314.2 nm, x 0.0032
  power factor 0.9968, amplitude 0.9984
  substrate 1388, transferred 1384 nm4
  intrinsic 3.485, total 1387 nm4
  stationary intrinsic spectrum 1091 nm4
k 0.05 1/nm: wavelength 125.7 nm, x 0.125
  power factor 0.8825, amplitude 0.9394
  substrate 201.2, transferred 177.5 nm4
  intrinsic 3.281, total 180.8 nm4
  stationary intrinsic spectrum 27.92 nm4
k 0.1 1/nm: wavelength 62.8 nm, x 2
  power factor 0.1353, amplitude 0.3679
  substrate 29.62, transferred 4.009 nm4
  intrinsic 1.509, total 5.518 nm4
  stationary intrinsic spectrum 1.745 nm4
k 0.2 1/nm: wavelength 31.4 nm, x 32
  power factor 1.266e-14, amplitude 1.125e-07
  substrate 3.869, transferred 4.9e-14 nm4
  intrinsic 0.1091, total 0.1091 nm4
  stationary intrinsic spectrum 0.1091 nm4
long-wave intrinsic limit Omega*h 3.490 nm4
without thermal noise, film smoother than substrate above k 0.0182 1/nm
  corresponding wavelength 345 nm
intrinsic exceeds transferred above k 0.1106 1/nm
  corresponding wavelength 56.8 nm
transferred rms 0.4260 nm
intrinsic rms 0.0590 nm
film rms 0.4300 nm = 4.300 angstrom
rms gradient: substrate 0.219, film 0.0189
normal-growth correction, bound for Gaussian slopes without thermal noise 0.0235 nm rms
flux limit 30 deg: shadowing slope 1.732
  in substrate directional rms slopes 11.2
thermal case: T 400 K, surface energy 1.0 J/m2
thermal-noise rms 0.0655 nm
film rms with thermal noise 0.4350 nm
thermal/shot noise at intrinsic crossover 0.387
particle-size parameter (k*a)^2 there 0.00131
formula units per cluster for equal intrinsic and transferred rms 52.1
film rms for nu 50 nm3: 0.4431 nm
film rms for nu 200 nm3: 0.4154 nm
OK
```
